# Drift and noise suppression in a projected phase-change cell

A confined pore is filled with a Ge$_2$Sb$_2$Te$_5$ core and lined on its sidewall with a conducting film, the projection liner. A length $u$ of the core is amorphous, and the rest of the pore length $L$ is crystalline. The liner bridges the amorphous section, so the cell resistance depends on $u$ while the drift and noise of the amorphous material are suppressed.

## Model and conventions

The read voltage is low enough for every part to be ohmic. The resistances per unit length are

- $r_a$ for the amorphous core,
- $r_c$ for the crystalline core, with $r_c<r_a$,
- $r_{on}$ for the amorphous core after threshold switching, taken as the ratio of field to current at the operating point,
- $r_p$ for the liner.

The interface between core and liner has zero resistance, and transverse voltage drops inside core and liner are set to zero. Each cross-section of the pore is then an equipotential.

The amorphous segment has resistance $R_a=r_au$, and the liner beside it has $R_p=r_pu$. Everything else forms the series resistance $R_s$: the electrodes, $R_e$, and the crystalline section with its own piece of liner.

The amorphous resistance drifts as $R_a(t)=R_a(t_0)\,(t/t_0)^{\nu}$, with $t$ counted from the end of the write pulse and constant $\nu>0$. During a read experiment $u$, $R_p$ and $R_s$ stay constant. In this model "metallic" means that the liner is ohmic and neither drifts nor fluctuates.

The effective drift exponent is the local slope

$$\nu_{eff}=\frac{d\ln R}{d\ln t}.$$

## Result

$$R=R_s+\frac{R_aR_p}{R_a+R_p},\qquad
\nu_{eff}=\nu\,\frac{R_p}{R_a+R_p}\,\frac{R-R_s}{R}.$$

For $R_s\ll R_p\ll R_a$ this becomes $\nu_{eff}\approx\nu R_p/R_a=\nu r_p/r_a$. At fixed $t$, $R$ is linear in $u$. The design window is

$$r_c,\;r_{on}\;\ll\; r_p\;\ll\; r_a .$$

The ratio $\kappa=\nu_{eff}/\nu$ is called the suppression factor below. It also multiplies small relative fluctuations of $R_a$.

## Route 1: Kirchhoff's laws and differentiation

**Resistance.** The end planes of the amorphous section are equipotentials, so core and liner share one voltage $V_a$ there. Current conservation gives

$$I=V_a\left(\frac1{R_a}+\frac1{R_p}\right).$$

The segment therefore has the resistance

$$R_\parallel=\frac{V_a}{I}=\frac{R_aR_p}{R_a+R_p}.$$

The same current $I$ passes through $R_s$, so the voltages add and $R=R_s+R_\parallel$.

**Drift.** Differentiate $1/R_\parallel=1/R_a+1/R_p$ at constant $R_p$:

$$\frac{dR_\parallel}{R_\parallel^2}=\frac{dR_a}{R_a^2}.$$

The power law gives $t\,dR_a/dt=\nu R_a$. Since $R_s$ is constant,

$$t\frac{dR}{dt}=\frac{R_\parallel^2}{R_a^2}\,\nu R_a=\nu R_\parallel\,\frac{R_\parallel}{R_a}=\nu R_\parallel\,\frac{R_p}{R_a+R_p}.$$

Division by $R$, with $R_\parallel=R-R_s$, gives the stated $\nu_{eff}$.

**Noise.** Let $R_a$ change by a small amount $\delta R_a$ at fixed $t$. The same differential gives, to first order,

$$\frac{\delta R}{R}=\frac{R_p}{R_a+R_p}\,\frac{R-R_s}{R}\,\frac{\delta R_a}{R_a}=\kappa\,\frac{\delta R_a}{R_a}.$$

The relative noise amplitude is multiplied by $\kappa$ and the relative noise power spectrum by $\kappa^2$.

**Length dependence.** The crystalline section is also a parallel pair, so

$$R_s=R_e+\frac{r_cr_p}{r_c+r_p}(L-u),\qquad R_\parallel=\frac{r_ar_p}{r_a+r_p}\,u .$$

Their sum is linear in $u$, with slope

$$m=\frac{r_ar_p}{r_a+r_p}-\frac{r_cr_p}{r_c+r_p}=\frac{r_p^2\,(r_a-r_c)}{(r_a+r_p)(r_c+r_p)}>0 .$$

**Design window.** Three requirements fix it.

1. Since $R_p/R_a=r_p/r_a$, suppression of the segment's drift by the liner calls for $r_p\ll r_a$.
2. The slope $m$ approaches the full liner value $r_p$ when $r_c\ll r_p\ll r_a$.
3. During a write pulse the switched core and the liner share one voltage, so the core carries the fraction $r_p/(r_{on}+r_p)$ of the current. For this fraction to approach one, $r_{on}\ll r_p$ is needed.

## Route 2: minimum dissipation

This route starts from Thomson's principle. In a network of fixed positive linear resistances fed with a given total current, the actual current distribution has the least dissipation among all distributions that conserve current. That least dissipation equals $I^2R$.

**Resistance.** At height $z$ let the core carry $xI$ and the liner $(1-x)I$, with $x=x(z)$. Let $r(z)$ be $r_a$ for $0<z<u$ and $r_c$ for $u<z<L$. The dissipation divided by $I^2$ is

$$F[x]=R_e+\int_0^L\left[r\,x^2+r_p(1-x)^2\right]dz .$$

An interface of finite resistance would add a term $\int w\,(dx/dz)^2\,dz$, where $w$ is the interface resistance times length. Here $w=0$, so $x$ may jump at $z=u$, and the integrand can be minimised separately at each height. Completing the square gives

$$r x^2+r_p(1-x)^2=(r+r_p)\left(x-\frac{r_p}{r+r_p}\right)^2+\frac{r\,r_p}{r+r_p}.$$

The minimum lies at $x=r_p/(r+r_p)$. Write $x_a$, $x_c$ and $x_{on}$ for this value at $r=r_a$, $r_c$ and $r_{on}$. The least value of the integrand is $r\,r_p/(r+r_p)=r_p(1-x)$, and hence

$$R=R_e+r_p(1-x_c)(L-u)+r_p(1-x_a)\,u .$$

The first two terms are $R_s$. The last is $R_aR_p/(R_a+R_p)$, because $R_a=r_au$ and $R_p=r_pu$.

**Drift.** Keep the current distribution that is optimal at time $t$ and use it as a trial distribution at another time $t'$. The minimum at $t'$ cannot exceed the trial value:

$$R(t')\le R(t)+u\,x_a^2(t)\,\left[r_a(t')-r_a(t)\right].$$

Equality holds at $t'=t$. The left side minus the right side therefore has a maximum there, for $t'$ on either side of $t$. Both sides are differentiable, so their slopes agree at $t'=t$:

$$\frac{dR}{dt}=u\,x_a^2\,\frac{dr_a}{dt}.$$

The change of the current distribution drops out. With $t\,dr_a/dt=\nu r_a$,

$$\nu_{eff}=\nu\,\frac{R_a x_a^2}{R}.$$

The numerator $R_ax_a^2$ is the power dissipated in the amorphous core divided by $I^2$. The suppression factor $\kappa$ is thus **the share of the read power that is dissipated in the amorphous material**. Since $r_ax_a=r_p(1-x_a)$, one has $R_ax_a=R-R_s$, and

$$\nu_{eff}=\nu\,x_a\,\frac{R-R_s}{R}=\nu\,\frac{R_p}{R_a+R_p}\,\frac{R-R_s}{R}.$$

**Noise.** The trial argument holds for any small change of $r_a$, whatever its cause. A fluctuation gives $\delta R=x_a^2\,\delta R_a$, so $\delta R/R=\kappa\,\delta R_a/R_a$ to first order.

**Length dependence and design window.** The minimised $R$ is linear in $u$ with slope

$$m=r_p\,(x_c-x_a).$$

A slope near $r_p$ needs $x_c$ near one and $x_a$ near zero, which means $r_c\ll r_p\ll r_a$. The small $x_a$ also gives the suppression. In the switched state $r_{on}x_{on}=r_p(1-x_{on})$, so the core receives the fraction $x_{on}$ of the heat released in that section. Heating mainly the core needs $x_{on}$ near one, hence $r_{on}\ll r_p$.

## What each route assumes

Both routes assume equipotential cross-sections, an ohmic read, constant $u$, and a liner and series path that neither drift nor fluctuate. They differ in the rest.

| | Route 1 | Route 2 |
|---|---|---|
| Starting law | Kirchhoff's laws | Thomson's principle for positive linear resistances |
| Description of the cell | Uniform sections, each lumped into a parallel pair | Current shares at each height |
| Step that gives the drift | Derivative of the parallel formula | Trial distribution and equality of slopes |
| Role of zero interface resistance | Core and liner share the voltage of a section | No cost for a jump of $x(z)$ |

Route 2 does not need a uniform amorphous section. If $r_a$ and $\nu$ vary with height, the trial argument applied at each height gives

$$\nu_{eff}=\frac1R\int_0^u\nu(z)\,r_a(z)\,x^2(z)\,dz .$$

## Reading the formula

**The simple estimate is an upper bound.** Because $R_p/(R_a+R_p)<R_p/R_a$ and $(R-R_s)/R\le1$, $\nu_{eff}$ lies below $\nu R_p/R_a$.

**Series resistance dilutes drift but does not remove it.** The factor $(R-R_s)/R$ lowers $\nu_{eff}$, yet $\delta R=x_a^2\,\delta R_a$ does not contain $R_s$. Relative to the segment's own contribution, the change is

$$\frac{\delta R}{R-R_s}=\frac{R_p}{R_a+R_p}\,\frac{\delta R_a}{R_a}.$$

**The exponent is local.** With $q=R_a/R_p$ and $s=R_s/R_p$,

$$\kappa=\frac{q}{(1+q)\,[s(1+q)+q]},$$

which has its maximum at $q^2=s/(1+s)<1$. Once $R_a>R_p$, $\nu_{eff}$ falls as drift proceeds. The cell resistance stays below $R_s+R_p$.

## A model cell in numbers

The core radius is 15 nm, the liner thickness 2 nm and the pore length 60 nm. The resistivities are assumed: 0.1 Ω m for the amorphous core, 10⁻⁵ Ω m for the crystalline core, 2 × 10⁻⁵ Ω m for the switched core and 2 × 10⁻⁴ Ω m for the liner. Also assumed are an electrode resistance of 2000 Ω and $\nu=$ 0.1 at $t_0=$ 1 s.

Each resistance per length is a resistivity divided by its cross-section. The core has the area $\pi a^2$ and the liner $\pi[(a+d)^2-a^2]$, with core radius $a$ and liner thickness $d$. This gives

- $r_c=$ 14.1 Ω/nm and $r_{on}=$ 28.3 Ω/nm,
- $r_p=$ 995 Ω/nm,
- $r_a=$ 1.41 × 10⁵ Ω/nm.

The order of the design window is met, with $r_p/r_{on}=$ 35.2 and $r_a/r_p=$ 142. The switched core carries a fraction 0.972 of the write current. At $t=t_0$ the formulas give:

| $u$ (nm) | $R$ (kΩ) | $\nu_{eff}$ |
|---|---|---|
| 10 | 12.6 | 5.48 × 10⁻⁴ |
| 30 | 32.1 | 6.46 × 10⁻⁴ |
| 50 | 51.5 | 6.69 × 10⁻⁴ |

Equal steps in $u$ give equal steps in $R$, with slope 974 Ω/nm. The exponent rises with $u$ because $R_s$ takes a smaller share of $R$. All three values lie below the estimate $\nu r_p/r_a=$ 7.03 × 10⁻⁴.

For $u=$ 30 nm, relative noise in $R_a$ reaches the terminals multiplied by $\kappa=$ 0.00646. Between 1 s and 10⁶ s, $R_a$ grows by a factor 3.98, while $R$ grows by 0.486 %.

Metallic conduction alone does not put a liner inside the window. With the same geometry and an assumed liner resistivity of 2 × 10⁻⁶ Ω m, $r_p$ falls below both $r_c$ and $r_{on}$. The switched core then carries a fraction 0.260 of the write current, and the slope $m$ is 0.413 of $r_p$. That liner still suppresses drift, but it takes most of the write current.